# Radiative lifetime of thermalized quantum-well excitons: linear law and first correction

## Form of the answer

An exciton in a quantum well moves freely in the plane, with centre-of-mass wavevector $\mathbf K$, mass $M$ and energy

$$E(K)=E_0+\frac{\hbar^2K^2}{2M}.$$

Translation symmetry in the plane requires an emitted photon to carry the same in-plane wavevector. In a medium of refractive index $n$, a photon of energy $E_0$ has total wavevector $k_0=nE_0/\hbar c$. Its normal component $k_z$ therefore satisfies

$$k_z^2=k_0^2-K^2 ,$$

and one-photon emission needs $K<k_0$. This disc is the light cone. The kinetic energy at its edge is

$$E_1=\frac{\hbar^2k_0^2}{2M}.$$

The exciton's own kinetic energy changes the photon energy, and so the edge, by a relative amount of about $E_1/E_0$. This is $8\times10^{-5}$ in the example below and is dropped.

Let $\tau_0=1/\Gamma_0$ be the population lifetime of a bright exciton at $K=0$. If the excitons stay thermalized while they decay, the remaining energies are $kT$ and $E_1$, so

$$\tau=\frac{\tau_0}{\eta}\,F\!\left(\frac{kT}{E_1}\right),$$

where $\eta$ is the fraction of excitons in spin states that can emit. In two dimensions the number of states per unit energy is constant. A hot gas spreads over an energy range $kT$, of which the cone takes $E_1$, so the emitting share falls as $E_1/kT$ and $F$ grows linearly. The numerical factor and the first correction require the emission rate at each $K$.

## Fraction inside the cone

Assume a parabolic, isotropic mass and a density low enough for Maxwell-Boltzmann statistics. With $u=K^2/k_0^2$, the area element $d^2K=\pi k_0^2\,du$ is uniform in $u$, and the kinetic energy is $uE_1$. Writing $a=E_1/kT$, the normalized distribution is $p(u)=a\,e^{-au}$ for $0<u<\infty$. The fraction in the cone is

$$f=\int_0^1 a\,e^{-au}\,du=1-e^{-a}=a-\frac{a^2}{2}+\dots$$

At $kT=4E_1$, a sum over the allowed wavevectors of a finite square box gives 0.2214, against 0.2212 from this formula.

This counts all excitons, whatever their spin. A heavy-hole exciton has four spin states, two of them bright. If they are equally populated, $\eta=1/2$ and the emitting share is $\eta f$.

## Emission rate at each wavevector

Take a well of area $S$ in a quantization length $L$ along $z$. The exciton is a coherent excitation of the whole area, so the squared matrix element of its total dipole is proportional to $S$; call it $\mu^2S$. One photon mode has squared field amplitude $\hbar\omega/(2\varepsilon_0n^2SL)$, with $\omega=E_0/\hbar$. The squared coupling is

$$|V|^2=\frac{\hbar\omega\mu^2}{2\varepsilon_0n^2L}\,P ,$$

where $P$ is the squared projection of the photon polarization on the dipole, which lies in the plane for heavy-hole excitons.

For a transverse exciton (T) the dipole is perpendicular to $\mathbf K$. It couples to the photon polarized along it, so $P=1$. For a longitudinal exciton (L) the dipole is along $\mathbf K$. The relevant photon polarization must be perpendicular to $(K,k_z)$, so it is $(k_z,-K)/k_0$, and $P=k_z^2/k_0^2$.

At fixed $K$ the photon energy is $(\hbar c/n)\sqrt{K^2+k_z^2}$, with derivative $\hbar ck_z/(nk_0)$ at resonance. The two signs of $k_z$ contribute equally, so the density of final states is

$$\rho=2\,\frac{L}{2\pi}\,\frac{nk_0}{\hbar ck_z}=\frac{Lnk_0}{\pi\hbar ck_z}.$$

The golden rule $\Gamma=(2\pi/\hbar)|V|^2\rho$ gives

$$\Gamma_T=\Gamma_0\frac{k_0}{k_z},\qquad \Gamma_L=\Gamma_0\frac{k_z}{k_0},\qquad \Gamma_0=\frac{\omega\mu^2}{\varepsilon_0n\hbar c},$$

and zero outside the cone. With the oscillator strength per area $F_S=2m_0\omega\mu^2/(\hbar e^2)$, where $m_0$ is the free-electron mass, the prefactor becomes

$$\Gamma_0=\frac{e^2F_S}{2\varepsilon_0nm_0c}.$$

These rates were tested by diagonalizing one exciton coupled to 1000 discrete photon modes, with $\Gamma_0=0.004\,\omega$. At $K=0.8k_0$ the survival probability gives $\Gamma_T/\Gamma_0=1.679$ and $\Gamma_L/\Gamma_0=0.597$; the formulas give 1.667 and 0.600. At $K=1.3k_0$ the rate is $0.003\,\Gamma_0$, consistent with no decay.

**Uniform average over the cone.** Put $v=k_z/k_0=\sqrt{1-u}$, so that $du=-2v\,dv$. Then

$$\int_0^1\frac{2v\,dv}{v}=2,\qquad \int_0^1 2v\cdot v\,dv=\frac23 .$$

T and L excitons are equally populated, so the mean rate is $\frac12(2+\frac23)\Gamma_0=\frac43\Gamma_0$.

The factor $4/3$ can be checked against a point dipole. A point dipole with matrix element $d$ in the plane is a superposition of sheet waves of all $\mathbf K$, each with weight $d^2/(\mu^2S)$, shared equally between T and L after averaging over directions. The number of states in the cone is $S\pi k_0^2/(4\pi^2)$, so its total rate is

$$\frac{d^2}{\mu^2}\,\frac{k_0^2}{4\pi}\,\frac43\Gamma_0=\frac{\omega k_0^2d^2}{3\pi\varepsilon_0n\hbar c}=\frac{n\omega^3d^2}{3\pi\varepsilon_0\hbar c^3}.$$

This is the rate found by integrating the classical far field of a dipole of amplitude $2d$ and dividing the power by $\hbar\omega$.

## The thermal average and its expansion

If scattering keeps the distribution thermal, the ensemble decays at the mean rate $1/\tau=\eta\Gamma_0\,g(a)$, with

$$g=\int_0^1a\,e^{-au}\,\frac12\left[\frac1{\sqrt{1-u}}+\sqrt{1-u}\right]du
=a\int_0^1e^{-a(1-v^2)}(1+v^2)\,dv .$$

The second form follows from $\frac12(1/v+v)\,2v=1+v^2$. The integrable divergence of $\Gamma_T$ at the edge has disappeared.

For a closed form, let $I=\int_0^1e^{av^2}dv$. Integration by parts gives $\int_0^1v^2e^{av^2}dv=(e^a-I)/(2a)$. The Dawson function $D(s)=e^{-s^2}\int_0^se^{t^2}dt$ gives $e^{-a}I=D(\sqrt a)/\sqrt a$. Hence

$$g=\sqrt a\,D(\sqrt a)+\frac12-\frac{D(\sqrt a)}{2\sqrt a}.$$

**High temperature, $a\ll1$.** Expand the exponential under the integral:

$$\int_0^1(1+v^2)\,dv=\frac43,\qquad \int_0^1(1-v^2)(1+v^2)\,dv=1-\frac15=\frac45,$$

$$\frac12\int_0^1(1-v^2)^2(1+v^2)\,dv=\frac12\left(1-\frac13-\frac15+\frac17\right)=\frac{32}{105}.$$

Therefore

$$g=\frac{4a}3-\frac{4a^2}5+\frac{32a^3}{105}-\dots=\frac{4a}{3}\left(1-\frac{3a}5+\frac{8a^2}{35}-\dots\right).$$

To invert the bracket, use $1/(1-\epsilon)=1+\epsilon+\epsilon^2+\dots$ with $\epsilon=3a/5-8a^2/35$. The coefficient of $a^2$ is $9/25-8/35=23/175$. With $x=kT/E_1=1/a$,

$$\boxed{\;\tau=\frac{\tau_0}{\eta}\left[\frac34x+\frac9{20}+\frac{69}{700\,x}+\dots\right]\;}$$

For $\eta=1/2$ the leading term is

$$\tau\simeq\frac32\frac{kT}{E_1}\tau_0=\frac{3MkT}{\hbar^2k_0^2}\tau_0 .$$

The constant $9/20$ has two sources. If every exciton in the cone had the mean rate $\frac43\Gamma_0$, then $1/g=\frac34(1/f)=\frac34(x+\frac12+\dots)$, which gives a constant $3/8$. The remaining $9/20-3/8=3/40$ arises because the Boltzmann factor favours the centre of the cone, where the T-L average rate is lowest.

**When the growth is linear.** Differentiating the boxed result gives a slope, relative to its high-temperature limit, of

$$1-\frac{23}{175\,x^2}+\dots$$

Numerically the relative slope is 0.87 at $kT=E_1$, 0.97 at $2E_1$ and 0.995 at $5E_1$. Growth is thus nearly linear soon after $kT$ passes $E_1$. Proportionality comes later: at $kT=E_1$ the leading term is 0.75 and the full value of $\eta\tau/\tau_0$ is 1.30; at $10E_1$ they are 7.50 and 7.96.

**Low temperature, $x\ll1$.** Now $u$ is small, and the average of $(1-u)^{-1/2}=1+u/2+3u^2/8$ and $(1-u)^{1/2}=1-u/2-u^2/8$ is $1+u^2/8$. Since $\langle u^2\rangle=2x^2$,

$$g=1+\frac{x^2}4+\dots,\qquad \tau=\frac{\tau_0}{\eta}\left(1-\frac{x^2}{4}+\dots\right).$$

The lifetime first falls slightly, because the T rate gains more than the L rate loses. At $x=0.2$ the computed $\eta\tau/\tau_0$ is 0.980 and its slope is negative; the $x^2$ term alone gives 0.990, so higher orders already supply half of the dip there. This limit keeps $\eta$ fixed; a real bright-dark splitting would change $\eta$ when $kT$ becomes comparable to it.

## Numbers for a GaAs-like well

The parameters are rough typical values for a 10 nm GaAs well: $E_0=1.55$ eV, $n=3.6$, $M=0.07m_0+0.18m_0=0.25m_0$ and $F_S=5\times10^{12}$ cm$^{-2}$. They give

$$k_0=0.0283\ \mathrm{nm^{-1}},\qquad E_1=0.122\ \mathrm{meV}\ (1.41\ \mathrm K),$$

$$\Gamma_0=0.0737\ \mathrm{ps^{-1}},\qquad \tau_0=13.6\ \mathrm{ps}.$$

At 20 K, $a=1.414/20=0.0707$ and $f=0.068$. About 7% of the excitons are in the cone, and half of these, 3.4%, can emit. The leading term and first correction are

$$\frac32\cdot\frac{20}{1.414}\cdot13.56\ \mathrm{ps}=288\ \mathrm{ps},\qquad \frac{13.56\ \mathrm{ps}}{0.5}\cdot\frac9{20}=12\ \mathrm{ps},$$

so $\tau=300$ ps. The limiting slope is 14.4 ps/K.

| $T$ (K) | $f$ | $\tau$ (ps) | leading term (ps) |
|---|---|---|---|
| 2 | 0.507 | 43 | 29 |
| 5 | 0.246 | 85 | 72 |
| 10 | 0.132 | 156 | 144 |
| 20 | 0.068 | 300 | 288 |
| 30 | 0.046 | 444 | 432 |

## When scattering cannot refill the cone

Emission removes excitons from the cone, and scattering must replace them. Let each state $i$, with thermal probability $p_i$ and emission rate $\Gamma_i$, relax at a common rate $\gamma$:

$$\dot N_i=-\Gamma_iN_i-\gamma(N_i-p_iN),\qquad N=\sum_iN_i .$$

For a common decay $N_i\propto e^{-\lambda t}$, this gives $N_i=\gamma p_iN/(\gamma+\Gamma_i-\lambda)$. Summing over $i$,

$$\sum_i\frac{\gamma p_i}{\gamma+\Gamma_i-\lambda}=1 .$$

For $\gamma\gg\Gamma_0$, expanding to first order in $1/\gamma$ gives $\sum_ip_i(\Gamma_i-\lambda)=0$, so $\lambda$ is the thermal mean rate used above. For $\gamma\ll\Gamma_0$ the cone terms nearly vanish. The non-emitting states leave $(1-\eta f)\gamma/(\gamma-\lambda)=1$, so $\lambda=\gamma\eta f$: each scattering event into a bright cone state is followed by emission. Diagonalizing the rate matrix at 20 K gives 0.995 of the first limit for $\gamma=10^3\Gamma_0$ and 0.999 of the second for $\gamma=10^{-3}\Gamma_0$.

The example lies between these limits. Take phonon scattering alone, with a rough width of 5 µeV/K read as $\hbar\gamma$. The model lets each scattering event redistribute spin as well as momentum. Phonon scattering mostly preserves spin, so this assumes an additional spin relaxation that is equally fast; if it is slower, dark excitons are left behind and decay later. At 20 K, $\hbar\gamma=0.10$ meV, about twice $\hbar\Gamma_0=0.049$ meV. The lifetime then rises from 300 to 562 ps, a factor 1.87. At 10 and 30 K it is 399 and 722 ps. Growth remains close to linear, with slopes of 16.3 and 16.0 ps/K in the two 10 K intervals, but with a large added time that is nearly constant over this range. Such a constant is plausible: when $\gamma\propto T$, the supply time $1/(\gamma\eta f)\simeq kT/(\gamma\eta E_1)$ does not depend on $T$. Here it is about 186 ps, most of the roughly 240 ps found by extending the line through the 20 and 30 K values to $T=0$. The match is rough: the intercept of the local tangent stays near 240 ps between 10 and 30 K but drifts up to about 270 ps at 60 K and 290 ps at 100 K. At low temperature the linear growth is lost. The model gives 321 ps at 5 K and 307 ps at 2 K, about 4 and 7 times the table values, with a minimum near 3 K; at 2 K the supply time $1/(\gamma\eta f)$ alone is about 260 ps. The simple law is therefore the fast-scattering limit. Collisions between excitons would raise $\gamma$ and move the result towards it.

## The model beside a real GaAs well

The chosen energy, index, masses and oscillator strength are ordinary for such a well, but the in-plane hole mass is uncertain and the hole band is not parabolic. With $k_0$ and $\Gamma_0$ held fixed, changing $M$ from 0.20 to 0.30 $m_0$ moves the leading term at 20 K from 230 to 345 ps. Of the corrections worked out here for the lifetime at 20 K, cone depletion is the largest. A flat air surface can change the $K=0$ rate by up to about 57%, as estimated below. For the thermal average over the cone at 20 K, with fast scattering, the largest change in the rate at any depth is only about 17%, because different directions return with different phases. Several other assumptions limit the range of use:

- **Disorder.** It localizes excitons and breaks conservation of $\mathbf K$. A rough disorder width of 0.5 meV equals $kT$ at 5.8 K, so the free-exciton values at 2 and 5 K should not be applied to such a sample.
- **Ionization.** For $10^{10}$ pairs per cm$^2$ and a binding energy of 9 meV, equilibrium leaves 9% of pairs unbound at 20 K and 25% at 30 K. If free pairs emit negligibly and exchange rapidly with excitons, the pair lifetime is $\tau$ divided by the bound fraction, about 10% and 33% longer. These figures count only the 1s exciton as bound. Adding the three $n=2$ states, bound by 1 to 2 meV and taken as non-emitting, raises the lengthening to roughly 13–16% at 20 K and 49–56% at 30 K. This bends the linear law upwards.
- **Surface.** A flat air surface reflects a normally incident wave with amplitude 0.57. The reflected field does work on the dipole, so the $K=0$ rate can change by up to about this relative amount, depending on depth. Photons from only 8% of the cone's area can pass into air; the others are totally reflected. Their first return to the well is part of the reflected-field effect and is included in the 17% above; further passes, if the sample guides them back, are not treated.
- **Smaller effects at 20 K.** Bose statistics raise $f$ by 1.3%. A bright-dark splitting of 0.1 meV, bright states higher, lowers $\eta$ to 0.4855 and lengthens $\tau$ by 3%. For a light-hole level 10 meV higher, the Boltzmann factor is 0.003.

The golden rule itself fails near the cone edge, where $\Gamma_T$ reaches the distance to the photon threshold, $\omega(1-K/k_0)\simeq\omega v^2/2$. Setting $\Gamma_0/v=\omega v^2/2$ gives $v^3=2\Gamma_0/\omega$. The region below this $v$ supplies a share $2v/(8/3)$ of the high-temperature rate, here 3%. This is an estimate of the sensitivity to the edge, not a calculated correction.

The remaining values are in the numerical output.

## Calculated quantities

```
INPUTS (rough typical values)
exciton energy 1.55 eV, refractive index 3.6
electron, hole, exciton mass 0.07, 0.18, 0.25 m0
oscillator strength per area 5.0e+12 cm^-2
bright share of spin states 0.50
pair density 1.0e+10 cm^-2, binding 9.0 meV
LIGHT CONE AND REST LIFETIME
light-cone radius k0 0.02828 nm^-1
light-cone kinetic energy E1 0.1219 meV = 1.414 K
rest decay rate Gamma0 0.0737 ps^-1
rest linewidth hbar*Gamma0 0.0485 meV
rest lifetime tau0 13.56 ps
TESTS: rates / rest rate, diagonalized and golden rule
K=0: 0.9989, 1; K=1.3 k0: 0.0029, 0
K=0.8 k0, T: 1.6787, 1.6667; L: 0.5965, 0.6000
point dipole rate, sheet sum / classical 1.000000
cone fraction at kT=4 E1: sum 0.22137, formula 0.22120
rate matrix / mean rate, fast scattering 0.9948
rate matrix / supply rate, slow scattering 0.9987
kT/E1 | bright lifetime/tau0 | linear term | slope/limit
 0.2 | 0.9797 | 0.1500 | -0.2251
 0.5 | 1.0204 | 0.3750 | 0.5276
 1.0 | 1.3003 | 0.7500 | 0.8669
 2.0 | 2.0000 | 1.5000 | 0.9664
 5.0 | 4.2199 | 3.7500 | 0.9947
10.0 | 7.9599 | 7.5000 | 0.9987
T (K) | cone fraction | E1/kT | tau (ps) | linear term (ps) | depleted tau (ps) | ionized
 2 | 0.5069 | 0.7071 | 42.9 | 28.8 | 306.9 | 0.0000
 5 | 0.2464 | 0.2828 | 84.9 | 71.9 | 321.1 | 0.0000
10 | 0.1319 | 0.1414 | 156.5 | 143.9 | 398.6 | 0.0051
15 | 0.0900 | 0.0943 | 228.3 | 215.8 | 480.6 | 0.0352
20 | 0.0683 | 0.0707 | 300.1 | 287.8 | 562.0 | 0.0942
30 | 0.0460 | 0.0471 | 444.0 | 431.6 | 722.4 | 0.2505
slope: limit 14.388, 10-30 K 14.375 ps/K
depleted slope: 10-20 K 16.338, 20-30 K 16.035 ps/K
NEGLECTED EFFECTS at 20 K, kT = 1.7235 meV
emitting share (bright and in cone) 0.0341
phonon width 5.0 ueV/K, here 0.100 meV
depleted / simple lifetime 1.872
temperature of 10 percent ionization 20.4 K
Bose change of cone fraction 1.30 percent
bright share with 0.1 meV splitting 0.4855
light-hole Boltzmann factor, gap 10 meV: 0.0030
linear term for M = 0.20, 0.30 m0: 230.2, 345.3 ps
disorder width 0.5 meV equals kT at 5.8 K
surface reflection amplitude to air 0.565
share of cone area that can reach air 0.0772
relative shift of cone edge by kinetic energy 7.86e-05
share of rate where golden rule fails at edge 0.0298
```
